Dear colleague,

The absorbing-interface law for radical growth predicts the same film thickness on every silicon face because it sets the radical concentration at the interface to zero, which removes the interface reaction from the problem. Give that reaction a finite rate constant $k$, and a film grown from bare silicon comes out thinner by $D/k$ to first order. The crystal face re-enters through $k$.

**The model.** Take silicon nitrided in an N₂ plasma at 500 °C, with nitrogen atoms as the radicals. Let $y$ run from the film surface, $y=0$, to the interface with silicon, $y=x$. The premises are these:

- The atoms diffuse with coefficient $D$ and are lost in the film at the rate $c/\tau$ per unit volume. Lost atoms add nothing to the film.
- The concentration just inside the surface is held at $C_0$.
- Each atom consumed at the interface stays in the film, which contains $N$ nitrogen atoms per unit volume.
- $D$, $\tau$, $C_0$ and $N$ are constant in time and the same on every face.
- The concentration profile is the steady one for the momentary thickness.

With $\lambda=\sqrt{D\tau}$, the profile and the growth rate obey

$$c''=\frac{c}{\lambda^2},\qquad N\frac{dx}{dt}=J=-D\,c'(x).$$

**Where the assumption enters.** The second boundary condition is the place. Perfect absorption means $c(x)=0$, so that $c=C_0\sinh[(x-y)/\lambda]/\sinh(x/\lambda)$ and

$$\frac{dx}{dt}=\frac{DC_0}{N\lambda\sinh(x/\lambda)},\qquad \cosh\frac{x}{\lambda}=\cosh\frac{x_0}{\lambda}+\theta,\qquad \theta=\frac{DC_0t}{N\lambda^2},$$

where $x_0$ is the thickness at $t=0$. From a bare surface this gives $x^2\simeq 2DC_0t/N$ for $\theta\ll1$ and $x\simeq\lambda\ln(2\theta)$ for $\theta\gg1$: parabolic growth, then logarithmic. No quantity in it depends on the face.

**Dropping it.** Let the interface consume atoms at the rate $k\,c(x)$ per unit area. The condition becomes $-D\,c'(x)=k\,c(x)$, and the profile is

$$c(y)=C_0\,\frac{\cosh\frac{x-y}{\lambda}+\frac{k\lambda}{D}\sinh\frac{x-y}{\lambda}}{\cosh\frac{x}{\lambda}+\frac{k\lambda}{D}\sinh\frac{x}{\lambda}}.$$

Write $u=x/\lambda$, $u_0=x_0/\lambda$ and $\eta=D/(k\lambda)$. The flux at the interface is then

$$J=\frac{DC_0}{\lambda\,(\sinh u+\eta\cosh u)}.$$

As $k\to\infty$ this returns the absorbing result. At $x=0$ it gives $J=kC_0$, where the absorbing law diverges. Separating variables and integrating,

$$\cosh u-\cosh u_0+\eta\,(\sinh u-\sinh u_0)=\theta .$$

**The first correction.** Let $x_a=\lambda u_a$ be the absorbing-law thickness at the same time, so that $\cosh u_a=\cosh u_0+\theta$. Put $u=u_a-\delta$ and keep first order in $\eta$ and $\delta$. This leaves $\delta\sinh u_a=\eta\,(\sinh u_a-\sinh u_0)$, or

$$x_a-x=\frac{D}{k}\left[1-\frac{\sinh(x_0/\lambda)}{\sinh(x_a/\lambda)}\right].$$

From a bare surface the bracket is 1. The shortfall is then the length $\ell=D/k$, whatever the time and whatever the loss rate in the film. You can read this off the flux: to first order $\sinh u+\eta\cosh u=\sinh(u+\eta)$, so the film grows as if a perfect sink lay a distance $\ell$ beyond the interface.

Since the shortfall is constant in time, the growth rates of the two laws at equal time agree to first order. At equal thickness they do not: the finite $k$ divides the rate by $1+\eta\coth u$.

**When first order suffices.** For a bare start and $\eta<1$, the growth law has the closed solution

$$u=\operatorname{arcosh}\frac{\cosh u_a}{\sqrt{1-\eta^2}}-\operatorname{artanh}\eta .$$

Its expansion is $u=u_a-\eta+\tfrac12\eta^2\coth u_a+\dots$ The second-order term is the fraction $\tfrac12\eta\coth u_a$ of the first, so the first correction needs $\eta\ll1$ and $x_a\gg\ell/2$. At late times the shortfall tends to $\lambda\ln(1+\eta)$.

**Size at your temperature.** Let $D$ and $k$ follow Arrhenius laws with activation energies $E_D$ and $E_k$. Then

$$\ell=\ell_0\exp\frac{E_k-E_D}{k_BT},$$

where $\ell_0$ is the ratio of the prefactors. The parameters that follow are assumed, so the results belong to the model. I take $\ell_0=$ 0.05 nm, $\lambda=$ 1.5 nm and $DC_0/N=$ 0.02 nm²/s. For two faces, A and B, I assume $E_k-E_D=$ 0.10 eV and 0.12 eV.

At 500 °C these give $\ell=$ 0.224 nm on face A and 0.303 nm on face B, with $\eta=$ 0.150 and 0.202. Those two lengths are the first corrections for a bare start. The table sets them against the shortfall from the closed solution.

| Time (s) | Absorbing law $x_a$ (nm) | Shortfall, face A (nm) | Shortfall, face B (nm) |
|---|---|---|---|
| 30 | 1.07 | 0.199 | 0.257 |
| 120 | 2.03 | 0.207 | 0.271 |
| 600 | 3.80 | 0.209 | 0.275 |

On face A the first correction is 20.9% of the absorbing-law thickness after 30 s and 5.90% after 600 s. The length stays fixed while the film thickens. At 30 s the second-order term takes back 12.2% of it.

A layer already present reduces the correction, because its thickness was not grown through the slow reaction in this run. With an assumed starting layer of 1 nm, the first correction on face A after 120 s is 0.147 nm, and the full growth law gives 0.132 nm.

**What this means for your runs.** A late-time series on one face cannot by itself separate $k$ from $C_0$ within this model. For a bare start the thickness there is

$$x\simeq\lambda\ln\frac{2DC_0t}{N\lambda^2(1+\eta)},$$

which is the absorbing law with $C_0$ replaced by $C_0/(1+\eta)$. The slope against $\ln t$ is still $\lambda$, and the finite reaction rate hides in the offset.

Two faces processed together can reveal a difference in $k$, since they share $D$, $\tau$, $C_0$ and $N$. From bare surfaces their thicknesses differ to first order by

$$x_A-x_B=D\left(\frac1{k_B}-\frac1{k_A}\right),$$

where $k_A$ and $k_B$ are here the rate constants of the two faces. In the model this is 0.0785 nm, and the closed solution gives 0.0648 nm after 120 s. A difference that your thickness measurement can resolve would therefore rule out perfect absorption on both faces, under the premises above. Thicknesses equal within the resolution would not show perfect absorption, since equal finite rate constants also give equal thicknesses.